# Exponentially Tapered Wires: Minimum Elmore Delay with Capacitance Proportional to Width: verification in Python

```python
"""
Result under test: a wire with resistance r0/w and capacitance c0*w per length,
between a driver Rd and a load CL, has its least Elmore delay for
    w(x) = (b*CL/c0) * exp(b*(L-x)),   y = b*L,   y^2 exp(y) = q,
    q = r0*c0*L^2/(Rd*CL),   Tmin = Rd*CL*exp(y)*(1+y).
x runs from driver (0) to load (L); w is the local width.
r0: sheet resistance; c0: capacitance per area; cf: fringe capacitance per length.
Working units: micrometre, ohm, pF, ps, pH (ohm*pF = ps, ohm*ps = pH).
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.constants import epsilon_0, mu_0, c as light_speed
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar, root, brentq
from scipy.special import lambertw

# ---------- inputs (rough typical values for a wide clock trunk) ----------
kappa, gap, thick = 2.7, 0.5, 0.2        # permittivity, gap to each plane, metal
rho = 2.2e-8                             # ohm m, copper film near room temperature
L, Rd, CL = 2000.0, 10.0, 1.0
supply, clock = 0.8, 2.0e9               # V, Hz
eps = kappa * epsilon_0 * 1e6            # pF per micrometre
r0 = rho / (thick * 1e-6)
c0 = 2 * eps / gap


def taper_exponent(q):
    return 2 * lambertw(np.sqrt(q) / 2).real


def best_delay(q):
    """Least delay in units of Rd*CL."""
    y = taper_exponent(q)
    return np.exp(y) * (1 + y)


def uniform_delay(q):
    """Delay of the best uniform wire in units of Rd*CL."""
    return 1 + 2 * np.sqrt(q) + q / 2


q = r0 * c0 * L**2 / (Rd * CL)
y = taper_exponent(q)
b = y / L
Tmin = Rd * CL * best_delay(q)


def width(x):
    return b * CL / c0 * np.exp(b * (L - x))


# ---------- delay from its definition, by nested quadrature ----------
def downstream(x):
    return CL + quad(lambda s: c0 * width(s), x, L)[0]


def upstream(x):
    return Rd + quad(lambda s: r0 / width(s), 0, x)[0]


driver_part = Rd * downstream(0)
wire_part = quad(lambda x: r0 / width(x) * downstream(x), 0, L)[0]
assert abs(driver_part + wire_part - Tmin) < 1e-8 * Tmin
assert abs(wire_part / driver_part - y) < 1e-8
for x in (0.0, 0.3 * L, 0.8 * L, L):
    assert abs(c0 * width(x)**2 * upstream(x) / (r0 * downstream(x)) - 1) < 1e-8
    assert abs(upstream(x) / (Rd * np.exp(b * x)) - 1) < 1e-8


# ---------- free optimization of stepwise-uniform wires ----------
def step_parts(w, cf=0.0):
    seg = L / len(w)
    cap = (c0 * w + cf) * seg
    res = r0 * seg / w
    beyond = CL + cap.sum() - np.cumsum(cap)       # capacitance past each segment
    before = Rd + np.cumsum(res) - res             # resistance ahead of each segment
    return seg, cap, res, beyond, before


def step_delay(w, cf=0.0):
    seg, cap, res, beyond, before = step_parts(w, cf)
    return Rd * (CL + cap.sum()) + np.sum(res * (cap / 2 + beyond))


def step_gradient(logw, cf=0.0):
    w = np.exp(logw)
    seg, cap, res, beyond, before = step_parts(w, cf)
    return c0 * w * seg * before - res * (cf * seg / 2 + beyond)


def optimize_steps(n, cf=0.0):
    start = np.full(n, np.log(5.0))                # flat start, no taper put in
    rough = minimize(lambda u: step_delay(np.exp(u), cf), start,
                     jac=lambda u: step_gradient(u, cf), method="BFGS",
                     options={"gtol": 1e-6})
    fine = root(lambda u: step_gradient(u, cf), rough.x, tol=1e-12)
    assert np.max(np.abs(step_gradient(fine.x, cf))) < 1e-7
    return np.exp(fine.x)


n_fine = 80
mid = (np.arange(n_fine) + 0.5) * L / n_fine
w_free = optimize_steps(n_fine)
free_error = np.max(np.abs(w_free / width(mid) - 1))
assert free_error < 1e-3
few = {n: step_delay(optimize_steps(n)) for n in (1, 2, 4, 8, 16)}
T_free = step_delay(w_free)
assert 0 < T_free - Tmin < 1e-3 * Tmin
assert 3.5 < (few[8] - Tmin) / (few[16] - Tmin) < 4.5    # second-order approach

# lower bound at given total capacitance, on random profiles
rng = np.random.default_rng(3)
for trial in range(300):
    w = np.exp(np.log(8.0) + np.cumsum(rng.normal(0, 0.3, 30)))
    total = CL + c0 * w.sum() * L / 30
    bound = Rd * total + r0 * c0 * L**2 / np.log(total / CL)
    assert step_delay(w) > bound > Tmin * (1 - 1e-12)

# ---------- uniform wire ----------
search = minimize_scalar(lambda u: step_delay(np.array([np.exp(u)])),
                         bounds=(-3, 6), method="bounded", options={"xatol": 1e-9})
w_uniform = np.sqrt(r0 * CL / (c0 * Rd))
T_uniform = Rd * CL * uniform_delay(q)
assert abs(np.exp(search.x) / w_uniform - 1) < 1e-5
assert abs(search.fun / T_uniform - 1) < 1e-9
assert abs(np.exp(search.x) / np.sqrt(width(0) * width(L)) - 1) < 1e-5
q_small = 1e-4
small_ratio = (uniform_delay(q_small) - best_delay(q_small)) / (q_small**1.5 / 12)
assert abs(small_ratio - 1) < 0.03


# ---------- ladder circuits: first moment and 50 % delay ----------
def ladder(w, inductive):
    """State matrix of pi sections; the input is a unit step behind Rd."""
    n = len(w)
    seg, cap, res, beyond, before = step_parts(w)
    node = np.zeros(n + 1)
    node[:-1] += cap / 2
    node[1:] += cap / 2
    node[-1] += CL
    diff = np.zeros((n, n + 1))                    # voltage drop on each section
    diff[np.arange(n), np.arange(n)] = 1
    diff[np.arange(n), np.arange(n) + 1] = -1
    leak = np.zeros((n + 1, n + 1))
    leak[0, 0] = 1 / Rd
    if not inductive:
        A = -(leak + diff.T @ (diff / res[:, None])) / node[:, None]
        return A, np.ones(n + 1), n
    ind = mu_0 * 1e6 * eps / (c0 * w) * seg        # pH, perfectly conducting planes; resistive planes raise the 50 % delay
    A = np.block([[-leak / node[:, None], -diff.T / node[:, None]],
                  [diff / ind[:, None], -np.diag(res / ind)]])
    return A, np.concatenate([np.ones(n + 1), np.zeros(n)]), n


def response(w, inductive):
    A, final, out = ladder(w, inductive)
    moment = -np.linalg.solve(A, final)[out]       # area above the step response
    lam, vec = np.linalg.eig(A)
    coef = vec[out] * np.linalg.solve(vec, -final.astype(complex))

    def volt(t):
        return 1 + np.real(np.sum(coef * np.exp(lam * t)))
    times = np.linspace(0, 6 * Tmin, 1500)
    trace = np.array([volt(t) for t in times])
    k = np.argmax(trace > 0.5)
    t_half = brentq(lambda t: volt(t) - 0.5, times[k - 1], times[k])
    return moment, t_half, max(0.0, trace.max() - 1)


n_lad = 100
w_lad = width((np.arange(n_lad) + 0.5) * L / n_lad)
m_rc, half_rc, over_rc = response(w_lad, False)
m_rlc, half_rlc, over_rlc = response(w_lad, True)
m_uni, half_uni, over_uni = response(np.full(n_lad, w_uniform), False)
assert abs(m_rc / Tmin - 1) < 1e-4
assert abs(m_rlc / Tmin - 1) < 1e-4                # inductance leaves it unchanged
assert abs(m_uni / T_uniform - 1) < 1e-6
assert half_rc < m_rc and half_uni < m_uni


# ---------- fringe capacitance from a two-dimensional field solution ----------
def strip_capacitance(strip, mesh):
    """Capacitance per length over permittivity; one quarter of the cross-section."""
    nx = round((strip / 2 + 2.0) / mesh)
    ny = round((gap + thick / 2) / mesh)

    def stiffness_mass(n):
        d = sp.diags([-np.ones(n), np.ones(n)], [0, 1], shape=(n, n + 1))
        m = np.ones(n + 1)
        m[[0, -1]] = 0.5
        return d.T @ d, sp.diags(m)
    kx, mx = stiffness_mass(nx)
    ky, my = stiffness_mass(ny)
    K = (sp.kron(kx, my) + sp.kron(mx, ky)).tocsr()
    ix, iy = np.meshgrid(np.arange(nx + 1), np.arange(ny + 1), indexing="ij")
    metal = ((ix <= round(strip / 2 / mesh)) & (iy <= round(thick / 2 / mesh))).ravel()
    plane = (iy == ny).ravel()
    free = np.flatnonzero(~(metal | plane))
    phi = metal.astype(float)
    rhs = -(K @ phi)[free]
    phi[free] = spsolve(K[free][:, free].tocsc(), rhs)
    return 4 * phi @ (K @ phi)


slope = (strip_capacitance(4.0, 0.02) - strip_capacitance(2.0, 0.02)) / 2.0
assert abs(slope * gap / 2 - 1) < 1e-4             # added width adds plate capacitance
edge = [strip_capacitance(2.0, g) - 2 * 2.0 / gap for g in (0.02, 0.01, 0.005)]
# energy error at a right-angled metal corner falls as mesh^(4/3)
shrink = 2**(4 / 3) - 1
edge_a = edge[1] + (edge[1] - edge[0]) / shrink
edge_b = edge[2] + (edge[2] - edge[1]) / shrink
assert abs(edge_a - edge_b) < 5e-3 * edge_b
cf = edge_b * eps

w_fringe = optimize_steps(n_fine, cf)
T_exp_fringe = step_delay(width(mid), cf)
T_opt_fringe = step_delay(w_fringe, cf)
seg, cap, res, beyond, before = step_parts(w_fringe, cf)
rate = -np.gradient(np.log(w_fringe), seg)
rate_law = (2 * c0 * w_fringe + cf) / (2 * (beyond + cap / 2))
assert np.max(np.abs(rate / rate_law - 1)[1:-1]) < 2e-3
assert T_opt_fringe <= T_exp_fringe
assert abs(rate[-2] / rate[1] - 1) > 5e-3          # no longer a pure exponential

# ---------- other neglected effects ----------
flight = L * 1e-6 * np.sqrt(kappa) / light_speed * 1e12
corner_freq = 0.35 / (Tmin * 1e-12)
skin = np.sqrt(rho / (np.pi * corner_freq * mu_0)) * 1e6
factors = {"80 K hotter (0.39 %/K as in bulk copper, high for a film)": 1 + 0.0039 * 80,
           "return-plane bound (planes with the wire's sheet resistance)": 1 + thick / (2 * thick),
           "20 % slots": 1 / 0.8}
field = supply / (gap * 1e-4) / 1e6                # MV/cm


def current_density(x):
    """Mean magnitude of the clocked current density, MA/cm2."""
    amp = 2 * clock * supply * downstream(x) * 1e-12
    return amp / (width(x) * thick * 1e-8) / 1e6


J = [current_density(x) for x in (0.0, L / 2, L)]
assert max(J) / min(J) - 1 < 1e-8

# ---------- printed results ----------
print(f"permittivity {kappa}, gap {gap} um, metal thickness {thick} um")
print(f"resistivity {rho*1e8:.2f} uohm cm; length {L:.0f} um")
print(f"driver {Rd:.1f} ohm; load {CL:.2f} pF; Rd*CL = {Rd*CL:.2f} ps")
print(f"sheet resistance r0 = {r0:.4f} ohm")
print(f"areal capacitance c0 = {c0*1e3:.5f} fF/um2")
print(f"q = {q:.4f}; y = bL = {y:.4f}; 1/b = {1/b:.1f} um")
print(f"width at driver {width(0):.3f} um, middle {width(L/2):.3f} um, load {width(L):.3f} um")
print(f"total capacitance C(0) = {downstream(0):.4f} pF")
print(f"total wire resistance = {upstream(L)-Rd:.3f} ohm")
print(f"driver part {driver_part:.3f} ps, wire part {wire_part:.3f} ps")
print(f"least Elmore delay = {Tmin:.3f} ps = {Tmin*1e-3:.5f} ns")
print(f"free optimum, {n_fine} segments: {T_free:.4f} ps, largest width error {free_error:.1e}")
print(f"best uniform width {w_uniform:.3f} um, delay {T_uniform:.3f} ps")
print(f"gain of taper over uniform = {100*(1-Tmin/T_uniform):.2f} %")
for n, value in few.items():
    print(f"best wire of {n} equal-length steps: {value:.3f} ps")
for qq in (0.1, 1, 10, 100, 1000):
    print(f"q = {qq}: y = {taper_exponent(qq):.3f}, uniform/taper delay = "
          f"{uniform_delay(qq)/best_delay(qq):.4f}")
print(f"small-q gain over q^1.5/12 at q = {q_small}: {small_ratio:.4f}")
print(f"50 % delay, RC: taper {half_rc:.2f} ps, uniform {half_uni:.2f} ps")
print(f"50 % delay, taper with inductance, perfectly conducting planes only: {half_rlc:.2f} ps; overshoot {100*over_rlc:.2f} %")
print(f"first moment with inductance: {m_rlc:.3f} ps; time of flight {flight:.2f} ps")
print(f"fringe over permittivity = {edge_b:.3f}; cf = {cf*1e3:.4f} fF/um")
print(f"fringe/plate capacitance: driver end {100*cf/(c0*width(0)):.1f} %, "
      f"load end {100*cf/(c0*width(L)):.1f} %")
print(f"with fringe: exponential {T_exp_fringe:.3f} ps, re-optimized {T_opt_fringe:.3f} ps")
print(f"re-optimized widths: first {w_fringe[0]:.3f} um, last {w_fringe[-1]:.3f} um")
print(f"taper rate with fringe: near driver {rate[1]*1e3:.4f} /mm, near load {rate[-2]*1e3:.4f} /mm")
for name, g in factors.items():
    print(f"{name}: r0 x {g:.3f}, same layout {driver_part+g*wire_part:.2f} ps, "
          f"re-optimized {Rd*CL*best_delay(g*q):.2f} ps")
print(f"skin depth at {corner_freq/1e9:.2f} GHz = {skin:.2f} um")
print(f"largest taper slope |dw/dx| = {b*width(0):.4f}")
print(f"dielectric field at {supply} V = {field:.3f} MV/cm")
print(f"mean magnitude of current density at {clock/1e9:.1f} GHz = {J[0]:.3f} MA/cm2, same at all x without fringe")
print("checks complete")
```

Printed output:

```
permittivity 2.7, gap 0.5 um, metal thickness 0.2 um
resistivity 2.20 uohm cm; length 2000 um
driver 10.0 ohm; load 1.00 pF; Rd*CL = 10.00 ps
sheet resistance r0 = 0.1100 ohm
areal capacitance c0 = 0.09563 fF/um2
q = 4.2075; y = bL = 1.1527; 1/b = 1735.1 um
width at driver 19.086 um, middle 10.725 um, load 6.027 um
total capacitance C(0) = 3.1667 pF
total wire resistance = 21.667 ohm
driver part 31.667 ps, wire part 36.502 ps
least Elmore delay = 68.169 ps = 0.06817 ns
free optimum, 80 segments: 68.1693 ps, largest width error 3.1e-06
best uniform width 10.725 um, delay 72.062 ps
gain of taper over uniform = 5.40 %
best wire of 1 equal-length steps: 72.062 ps
best wire of 2 equal-length steps: 69.169 ps
best wire of 4 equal-length steps: 68.421 ps
best wire of 8 equal-length steps: 68.232 ps
best wire of 16 equal-length steps: 68.184 ps
q = 0.1: y = 0.276, uniform/taper delay = 1.0014
q = 1: y = 0.703, uniform/taper delay = 1.0168
q = 10: y = 1.496, uniform/taper delay = 1.1055
q = 100: y = 2.653, uniform/taper delay = 1.3683
q = 1000: y = 4.090, uniform/taper delay = 1.8546
small-q gain over q^1.5/12 at q = 0.0001: 0.9950
50 % delay, RC: taper 51.19 ps, uniform 52.86 ps
50 % delay, taper with inductance, perfectly conducting planes only: 51.19 ps; overshoot 0.00 %
first moment with inductance: 68.169 ps; time of flight 10.96 ps
fringe over permittivity = 2.618; cf = 0.0626 fF/um
fringe/plate capacitance: driver end 3.4 %, load end 10.9 %
with fringe: exponential 70.522 ps, re-optimized 70.507 ps
re-optimized widths: first 19.491 um, last 6.121 um
taper rate with fringe: near driver 0.5701 /mm, near load 0.6107 /mm
80 K hotter (0.39 %/K as in bulk copper, high for a film): r0 x 1.312, same layout 79.56 ps, re-optimized 79.06 ps
return-plane bound (planes with the wire's sheet resistance): r0 x 1.500, same layout 86.42 ps, re-optimized 85.24 ps
20 % slots: r0 x 1.250, same layout 77.29 ps, re-optimized 76.97 ps
skin depth at 5.13 GHz = 1.04 um
largest taper slope |dw/dx| = 0.0110
dielectric field at 0.8 V = 0.016 MV/cm
mean magnitude of current density at 2.0 GHz = 0.265 MA/cm2, same at all x without fringe
checks complete
```
